# Geometric potential of a wiggling quantum wire of constant normal width

## 1. What symmetry and dimensions allow

An electron of mass $m$ is confined to a thin wire lying in a plane. The centreline has signed curvature $c(s)$, where $s$ is arc length, and the width $w$ is constant. Confinement alone gives the lowest subband edge
$$E_1=\frac{\hbar^2\pi^2}{2mw^2}.$$
Suppose that, after $E_1$ is subtracted, a local potential $V(s)$ survives as $w\to0$. It can contain only $\hbar$, $m$ and the local shape, so it is $\hbar^2/m$ times an inverse length squared. If it is also a polynomial in $c$ and its derivatives, so that it stays finite where the wire is straight, the only candidates are $c^2$ and $dc/ds$. A mirror reflection of the plane changes the sign of both $c$ and $dc/ds$ but cannot change an energy, which excludes the term linear in $dc/ds$. Hence
$$V=\beta\,\frac{\hbar^2c^2}{m},$$
with $\beta$ a pure number. The argument fixes neither the sign nor the size of $\beta$, nor does it show that the limit exists. The calculation below does so and gives $\beta=-1/8$.

The assumptions are hard walls ($\psi=0$), an isotropic mass and a smooth centreline. Constant width means constant along the local normal; section 6 shows how much depends on this. Motion perpendicular to the plane is taken to separate off. Energies are often divided by $\hbar^2/2m$, so that they become squared wavenumbers $k^2$, and the claim reads $V\to-c^2/4$.

## 2. Coordinates that follow the wire

Let $\mathbf T$ and $\mathbf N$ be the unit tangent and normal, with $\mathbf T'=c\mathbf N$ and $\mathbf N'=-c\mathbf T$. A point of the wire is
$$\mathbf r=\mathbf r_0(s)+n\mathbf N(s),\qquad |n|<w/2 .$$
Differentiation gives
$$\partial_s\mathbf r=(1-nc)\mathbf T\equiv h\mathbf T,\qquad \partial_n\mathbf r=\mathbf N .$$
The area element is $h\,ds\,dn$. The coordinates are usable if $h>0$, that is $w|c|<2$, and if distant parts of the wire do not overlap.

The gradient is $\mathbf T h^{-1}\partial_s+\mathbf N\partial_n$. For any $f$ that vanishes on the boundary, integration by parts gives
$$\int f\,\nabla^2\psi\,h\,ds\,dn=-\int\left(\frac{f_s\psi_s}{h}+hf_n\psi_n\right)ds\,dn
=\int f\left[\partial_s\frac{\psi_s}{h}+\partial_n(h\psi_n)\right]ds\,dn .$$
Since $f$ is arbitrary,
$$\nabla^2\psi=\frac1h\left[\partial_s\frac{\psi_s}{h}+\partial_n(h\psi_n)\right].$$

## 3. Removing the area factor

Set $\psi=h^{-1/2}\chi$. Then $\int|\psi|^2h\,ds\,dn=\int|\chi|^2ds\,dn$, so $\chi$ has the norm of a straight strip.

For the normal part use $h_n=-c$:
$$h\psi_n=h^{1/2}\chi_n+\tfrac c2h^{-1/2}\chi .$$
In the next derivative the two terms in $\chi_n$ cancel:
$$\partial_n(h\psi_n)=h^{1/2}\chi_{nn}+\tfrac{c^2}{4}h^{-3/2}\chi .$$
Multiplication by $\sqrt h\cdot h^{-1}=h^{-1/2}$ leaves $\chi_{nn}+c^2\chi/(4h^2)$.

For the longitudinal part,
$$\frac{\psi_s}{h}=h^{-3/2}\chi_s-\tfrac12h^{-5/2}h_s\chi ,$$
$$\partial_s\frac{\psi_s}{h}=h^{-3/2}\chi_{ss}-2h^{-5/2}h_s\chi_s-\tfrac12h^{-5/2}h_{ss}\chi+\tfrac54h^{-7/2}h_s^2\chi .$$
The coefficient $-2$ is the sum of $-\tfrac32$ and $-\tfrac12$. After multiplication by $h^{-1/2}$ the first two terms combine into $\partial_s(h^{-2}\chi_s)$. With no approximation so far,
$$-\partial_s(h^{-2}\chi_s)-\chi_{nn}+W\chi=k^2\chi,$$
$$W=-\frac{c^2}{4h^2}+\frac{h_{ss}}{2h^3}-\frac{5h_s^2}{4h^4}.$$

## 4. The thin wire

Expand in $n$, with primes for $d/ds$:
$$W=-\frac{c^2}{4}-\frac n2(c^3+c'')-n^2\left(\frac{3c^4}{4}+\frac{3cc''}{2}+\frac{5c'^2}{4}\right)+\dots$$
The lowest transverse state is $\varphi_1=\sqrt{2/w}\cos(\pi n/w)$. By symmetry $\langle n\rangle=0$, while
$$\langle n^2\rangle=\frac{w^2}{12}+\frac1w\int_{-w/2}^{w/2}n^2\cos\frac{2\pi n}{w}\,dn
=w^2\left(\frac1{12}-\frac1{2\pi^2}\right)=0.0327\,w^2 .$$

Terms linear in $n$, including the one in $h^{-2}=1+2nc+\dots$, act through other subbands. Their matrix elements scale as $w$ and the subband spacings as $w^{-2}$, so in second order they contribute at order $w^4$. This holds for a fixed shape and fixed longitudinal wavenumber. Terms in $n^2$ contribute at order $w^2$. What remains as $w\to0$ is
$$\boxed{-\frac{\hbar^2}{2m}\frac{d^2\chi}{ds^2}-\frac{\hbar^2c^2}{8m}\chi=(E-E_1)\chi}$$
The conditions are $w|c|\ll1$ and a width small compared with the lengths over which $c$ and $\chi$ vary. A sharp corner violates them.

The $w^2$ law was tested on $u=a\cos qx$ with $a=0.3$, $q=1$, by solving the two-dimensional problem from its Cartesian energy integral. Halving $w$ from 0.4 to 0.2 reduced the difference from the one-dimensional ground level by a factor 3.99.

**Circular wire.** For radius $R$ and angular factor $e^{i\nu\phi}$, $h=r/R$ and the equation of section 3 becomes
$$-\chi_{rr}+\frac{\nu^2-1/4}{r^2}\chi=k^2\chi .$$
The $-1/4$ is the geometric attraction. Averaging $r^{-2}$ over $\varphi_1$ gives
$$k^2-\frac{\pi^2}{w^2}\simeq\frac{\nu^2-1/4}{R^2}\left(1+\frac{3\langle n^2\rangle}{R^2}\right).$$
For $R/w=10$ and $\nu=0$ this is $-0.250245/R^2$, which agrees with the root of the Bessel-function boundary condition to the digits shown.

**Why the energy falls.** In a ring or a periodic wire, try $\psi=\varphi_1(n)$ with no dependence on $s$. Its energy is
$$\frac{\int h\,\varphi_1'^2\,ds\,dn}{\int h\,\varphi_1^2\,ds\,dn}=\frac{\pi^2}{w^2},$$
because the part of $h$ odd in $n$ integrates to zero. But $\varphi_1$ is not an eigenfunction: the normal operator gives $\varphi_1''-(c/h)\varphi_1'$, which is not a multiple of $\varphi_1$. The true ground level is therefore below $E_1$. The improved state $\chi/\sqrt h$ is skewed towards the inside of the bend, where $h<1$.

The walls matter. If the normal derivative of $\psi$ vanished there instead, a constant $\psi$ would have zero energy, the lowest possible, for any curvature of a ring or periodic wire. There would be no attractive shift.

## 5. A second derivation, through the other subbands

Describe a gently bent wire by $y=u(x)$ and use $\eta=y-u(x)$. Let both edges have the same sideways displacement, so that $|\eta|<w_0/2$ with $w_0$ constant. Since $\partial_x$ becomes $\partial_x-u'\partial_\eta$ (primes now mean $d/dx$),
$$H=-\partial_x^2-(1+u'^2)\partial_\eta^2+A\,\partial_\eta,\qquad A=2u'\partial_x+u'' .$$
We keep terms quadratic in $u$ and, since the wire is thin, neglect longitudinal energies beside the subband spacings. In first order $-u'^2\partial_\eta^2$ gives $(\pi/w_0)^2u'^2$. The coupling $A\partial_\eta$ acts in second order. With $d_{j1}=\langle j|\partial_\eta|1\rangle$ and $d_{1j}=-d_{j1}$, it gives
$$-A^2\sum_{j>1}\frac{d_{1j}d_{j1}}{k_j^2-k_1^2}=+A^2S,\qquad S=\sum_{j>1}\frac{d_{j1}^2}{k_j^2-k_1^2}.$$

The sum follows from commutators. For $H_\perp=-\partial_\eta^2+U(\eta)$, $[H_\perp,\eta]=-2\partial_\eta$, so $d_{j1}=-\tfrac12(k_j^2-k_1^2)\eta_{j1}$. The expectation value of $[\eta,[H_\perp,\eta]]=2$ gives $\sum_j(k_j^2-k_1^2)\eta_{j1}^2=1$. Therefore $S=1/4$ for any confining profile $U$. For hard walls the second subband alone supplies 0.240 of this 0.250.

Expanding the square,
$$\frac{A^2}{4}=\partial_xu'^2\partial_x+\frac{u'u'''}2+\frac{u''^2}4 .$$
The potential here is not yet $-u''^2/4$, because $x$ is not arc length. Let $g=ds/dx\simeq1+u'^2/2$ and $F=g^{1/2}G$, so that $\int|F|^2dx=\int|G|^2ds$. The kinetic energy is
$$\int(1-u'^2)|F_x|^2dx\simeq\int\frac{|F_s|^2}{g}ds
=\int\left|G_s+\frac{g_s}{2g}G\right|^2ds .$$
Integrating the cross term by parts yields the potential
$$-\frac12\left(\frac{g_s}{g}\right)_s\simeq-\frac{(u'^2)''}{4}=-\frac{u''^2+u'u'''}2 .$$
Adding this to the two potential terms in $A^2/4$ gives $-u''^2/4=-c^2/4$. Bending mixes in higher subbands, and that mixing, together with the passage to arc length, produces the attraction.

## 6. Which width is constant?

The calculation just made also contains a repulsion. With equal sideways displacements the total is
$$V_{\rm shifted}=E_1u'^2-\frac{\hbar^2u''^2}{8m},$$
at small slope, with $E_1$ evaluated at $w_0$. The reason is geometric: where the wire is inclined at angle $\theta$, its normal width is $w_0\cos\theta$, and $1/\cos^2\theta=1+u'^2$. To second order in the slope, holding the normal width at $w$ requires $w_0=w/\cos\theta$, and the repulsion cancels.

This distinction matters in lithography. If linewidth is measured across the nominal line direction, perfectly correlated edges give zero linewidth roughness. They do not give the constant normal width that the boxed equation needs. For $u=a\cos qx$ at equal nominal width, the ratio of the largest repulsion to the largest attraction is
$$\frac{(\pi/w)^2a^2q^2}{a^2q^4/4}=\left(\frac{2\pi}{wq}\right)^2,$$
the square of wiggle period over width. In the thin regime it is large. A two-dimensional solution with $w=0.2$, $a=0.05$, $q=1$ agreed with the one-dimensional equation containing both terms to the four decimals printed.

## 7. A periodic wiggle

At small slope $c\simeq-aq^2\cos qs$, so
$$V=-D\cos^2qs=-\frac D2(1+\cos2qs),\qquad D=\frac{\hbar^2a^2q^4}{8m}.$$
The mean shift is $-D/2$. The term $\cos2qs$ couples $e^{iqs}$ to $e^{-iqs}$ with matrix element $-D/4$. The combinations $\cos qs$ and $\sin qs$ then split by
$$\Delta=2\cdot\frac D4=\frac{\hbar^2a^2q^4}{16m}.$$
The potential has half the period of the wiggle, because left and right bends attract equally.

Take a GaAs-like wire, whose conduction-band mass is nearly isotropic: $m=0.07\,m_e$, $w=10$ nm, $a=5$ nm, period 80 nm. Then $\hbar^2/2m=0.544$ eV nm², $q=0.0785$ nm$^{-1}$ and $E_1=53.7$ meV. The largest curvature is $aq^2=0.0308$ nm$^{-1}$, so $wc=0.31$, and
$$D=\frac{0.544\times0.0308^2}{4}\ \text{eV}=0.129\ \text{meV}.$$

| Quantity (meV) | Small slope | 1D equation | 2D solution |
|---|---:|---:|---:|
| Ground shift | −0.065 | −0.0572 | −0.0565 |
| Minigap | 0.065 | 0.0640 | 0.0652 |

The largest slope is $aq=0.393$. Averaging $c^2=u''^2/(1+u'^2)^3$ over arc length multiplies the mean shift by $1-\tfrac78(aq)^2=0.865$ to first order in squared slope. This gives $-0.056$ meV and slightly overshoots the step from the first column to the second; higher powers of the slope reduce the correction.

The further step to two dimensions follows from the $n^2$ terms of section 4. Averaged over a period with nearly constant $\chi$, $-\tfrac32cc''-\tfrac54c'^2$ becomes $+\tfrac14c'^2$. At small slope this weakens the shift by a fraction $\langle n^2\rangle q^2=2.0\%$, while the $c^4$ term strengthens it by $\tfrac94\langle n^2\rangle a^2q^4=0.7\%$. The net 1.3% matches the change in the table.

Now keep the same centreline and the 10 nm, but let both edges have equal sideways displacement. The repulsive barrier is $B=53.7\times0.3927^2=8.28$ meV, 64 times $D$. The computed ground shift is $+3.48$ meV. It lies below the mean barrier of 4.14 meV because the electron gathers near the crests and troughs, where the slope vanishes. Second-order perturbation theory, with $\hbar^2q^2/2m=3.36$ meV, gives a lowering of $2(B/4)^2/(4\times3.36\ \text{meV})=0.64$ meV, hence 3.50 meV. The closeness to 3.48 meV is partly a cancellation: higher orders in the barrier give 3.53 meV, the passage to arc length raises this to 3.56 meV, and the geometric attraction lowers it to 3.48 meV.

## 8. What a device would have to resolve

The mass, a barrier of 0.3 eV and a band gap of 1.4 eV are rough typical values for GaAs-based structures. A width of 10 nm is narrow for a patterned wire, and a regular 5 nm wiggle is far larger than the roughness of order 1 nm expected of good patterning. The assumption of constant width is easily broken. A widening
$$\delta w\simeq\frac{wD}{2E_1}=\frac{10\times0.129}{2\times53.7}\ \text{nm}=0.012\ \text{nm}$$
lowers the hard-wall subband edge by the whole well depth. This is much less than an atomic spacing. With hard walls, a local width error of 0.1 nm moves the edge by about 1 meV, eight times the depth. With the 0.3 eV barrier considered below, the edge is about half as sensitive: the same error moves it by about 0.5 meV, still four times the depth.

The other scales, for the same wire, are these.

- **Temperature.** $k_BT=D$ at 1.5 K. The thermal width $3.5k_BT$ equals the two-dimensional minigap at 0.22 K.
- **Scattering.** A level width $\hbar/\tau$ equal to the minigap means $\tau=10$ ps. If $\tau$ is also taken as the transport time, the mobility is $e\tau/m=2.5\times10^5$ cm²/Vs. This is a scale for resolving the gap, since the two times can differ.
- **Field along the wire.** The steepest slope of $-D\cos^2qs$ is $Dq$. A field of about 100 V/cm therefore removes the local minima.
- **Filling.** One wiggle period has arc length 83.0 nm, so the minigap lies at $k_F=2\pi/83.0$ nm$^{-1}$. With two spins the line density is $2k_F/\pi=4.8\times10^5$ cm$^{-1}$. For independent electrons the Fermi energy is 3.1 meV above $E_1$, far below the hard-wall spacing of 161 meV to the second subband. Independence is itself doubtful here: with a dielectric constant near 13, the unscreened Coulomb energy at the mean spacing of 21 nm is about 5 meV, larger than the Fermi energy and far larger than the minigap.
- **Finite walls.** With a 0.3 eV barrier and the same mass on both sides, the subband edge drops from 53.7 to 33.1 meV and the wave penetrates about 1.4 nm. Section 5 shows that the leading geometric term is unchanged; a numerical sum for this well gave $S=0.2499$. Equal masses matter: with a barrier mass of $0.092\,m_e$ and continuity of $\psi'/m$, the shift in a ring of large radius is about 10% weaker.
- **Nonparabolicity.** The two-band estimate $2(1-m/m_e)^2E_1/E_g$ gives a mass increase of about 7% at the hard-wall $E_1$. If it applies to motion along the wire, the well depth falls by about 6%. This counts only the lateral confinement; a 10 nm hard-wall confinement perpendicular to the plane would roughly double both figures.

## 9. Random edges

For a stationary Gaussian centreline with small slope, take the covariance
$$C(x)=\sigma^2e^{-x^2/2\xi^2}=\sigma^2\left(1-\frac{x^2}{2\xi^2}+\frac{x^4}{8\xi^4}-\dots\right).$$
Then $\langle u'^2\rangle=-C''(0)=\sigma^2/\xi^2$ and $\langle u''^2\rangle=C''''(0)=3\sigma^2/\xi^4$. At constant normal width,
$$\langle V\rangle=-\frac{3\hbar^2\sigma^2}{8m\xi^4}.$$
For a Gaussian variable the variance of $u''^2$ is $2\langle u''^2\rangle^2$, so the standard deviation of $V$ is $\sqrt2\,|\langle V\rangle|$. The potential fluctuates more than its mean. That mean is a spatial average, and not the energy of a localized state.

With $\sigma=1$ nm, $\xi=20$ nm and the same mass and width, $\langle V\rangle=-2.6$ μeV in the thin-wire limit. The spectrum of $u''$ peaks at $k=2/\xi=1/w$, and the finite width weakens the shift by about 4%, from $-2.55$ to $-2.45$ μeV. Synthetic lines gave a mean squared curvature 1.7% below the formula and a ratio of standard deviation to mean of 1.409. With hard walls, equal sideways displacement of both edges would instead add a mean repulsion $E_1\sigma^2/\xi^2=0.134$ meV. For finite walls, $E_1$ in this term is replaced by the mean transverse kinetic energy, which is smaller.

The short-wavelength spectrum is decisive. For the covariance $\sigma^2e^{-|x|/\xi}$, cut off at wavenumber $K$,
$$\langle u''^2\rangle=\frac{2\sigma^2\xi}{\pi}\int_0^K\frac{k^4\,dk}{1+k^2\xi^2}\simeq\frac{2\sigma^2K^3}{3\pi\xi}\qquad(K\xi\gg1).$$
It diverges as $K^3$. For the example, $K=1/w$ gives $-0.96$ μeV and $K=2/w$ gives $-10.1$ μeV. The increase exceeds eightfold because $K\xi=2$ is not yet large. The thin-wire formula also degrades as $kw$ grows. Keeping the longitudinal energy in the denominators of section 5 multiplies the contribution of wavenumber $k$, at small amplitude, by $4\sum_{j>1}d_{j1}^2/(k_j^2-k_1^2+k^2)$. For hard walls this factor is 0.97 at $kw=1$, 0.88 at $kw=2$ and 0.66 at $kw=4$, and the two values above become $-0.94$ and $-9.35$ μeV. At large $kw$ the factor falls as $k^{-2}$, so the energy shift grows only linearly in $K$, not as $K^3$. Thus $\sigma$ and $\xi$ alone do not determine the geometric potential of such a line: one needs the measured spectrum up to a physical cutoff, and the finite-width response once that cutoff exceeds about $1/w$. The numerical output below lists the values used here.

## Table of computed values

```
TESTS (dimensionless)
operator identity, largest error: 2.2e-16
<n^2>/w^2: 0.032673
ring R/w = 10, nu = 0: shift*R^2 = -0.250245
ring R/w = 10, nu = 1: shift*R^2 = 0.750736
2D-1D error ratio when w is halved: 3.988
gentle wiggle, 2D gap / formula: 1.0003
shifted edges, 2D shift / 1D shift: 1.0000
sum over states, first term: 0.24017
sum over states, hard walls: 0.25000
sum over states, finite walls: 0.24994
EXAMPLE: INPUTS (rough GaAs-like values)
mass: 0.07 m_e; barrier: 0.3 eV; band gap: 1.4 eV
width: 10.0 nm; amplitude: 5.0 nm; period: 80.0 nm
EXAMPLE: RESULTS
hbar^2/(2m): 0.5443 eV nm^2
wiggle wavenumber q: 0.07854 1/nm
largest slope: 0.3927; w*q: 0.7854
largest curvature: 0.03084 1/nm; w*c: 0.3084
subband edge E1, hard walls: 53.72 meV
geometric well depth: 0.1294 meV = 1.294e-04 eV
ground shift, 1D equation: -0.0572 meV
ground shift, 2D solution: -0.0565 meV
minigap, small-slope formula: 0.0647 meV
minigap, 1D equation: 0.0640 meV
minigap, 2D solution: 0.0652 meV
EQUAL SIDEWAYS SHIFT OF BOTH EDGES
repulsive barrier E1*slope^2: 8.284 meV
ground shift, 2D solution: +3.482 meV
NEGLECTED OR COMPETING EFFECTS
width error equal to well depth: 0.0121 nm
temperature with kT = well depth: 1.502 K
temperature with 3.5 kT = minigap: 0.216 K
lifetime hbar/minigap: 10.09 ps
mobility for that lifetime: 2.54e+05 cm2/Vs
field that tilts the wells away: 101.7 V/cm
arc length per period: 83.000 nm
line density, Fermi level at minigap: 4.82e+05 1/cm
Fermi energy above E1: 3.119 meV
hard-wall spacing to second subband: 161.2 meV
subband edge, finite barrier: 33.07 meV
penetration length in barrier: 1.428 nm
nonparabolic mass rise at hard-wall E1: 6.6 %
RANDOM CENTRELINE
rms displacement: 1.0 nm; correlation length: 20.0 nm
sampled <c^2> / formula: 0.9832
sampled std/mean of c^2: 1.4091
mean geometric potential: -2.551 ueV
mean repulsion, shifted edges: 0.1343 meV
exponential covariance, cutoff 1/w: -0.96 ueV
exponential covariance, cutoff 2/w: -10.10 ueV
growth of <u''^2> on doubling a high cutoff: 8.0004
```
